# McWhorter 1/f noise from oxide traps, derived in two ways: test program

```python
"""
Result under test: McWhorter noise of independent two-state oxide traps.
  S_N(nu) = (2 n/(pi nu)) [atan(w tau2) - atan(w tau1)],  w = 2 pi nu,
which is n/nu between nu_L = 1/(2 pi tau2) and nu_H = 1/(2 pi tau1).
  n    = area * trap density per volume and energy * kT * lam
  lam  = decay length in tau(x) = tau0 exp(x/lam), 0 < x < depth
  tau1 = tau0, tau2 = tau0 exp(depth/lam)
S_N is one-sided: its integral over nu > 0 is the variance of the
number of trapped electrons. f is the mean occupancy of a trap.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm

pi = np.pi
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b, rel)


# ---- One trap: covariance from the master equation, then its transform
capture, emission, nu_single = 3.0, 1.0, 0.5
rates = np.array([[-capture, emission], [capture, -emission]])
occ_single = expm(rates * 50.0)[1, 0]
dt, steps = 0.00125, 8000
propagator = expm(rates * dt)
state = np.array([0.0, 1.0])
covariance = np.empty(steps + 1)
for i in range(steps + 1):
    covariance[i] = occ_single * state[1] - occ_single**2
    state = propagator @ state
times = dt * np.arange(steps + 1)
S_single = 4 * simpson(covariance * np.cos(2*pi*nu_single*times), x=times)
f_s = capture / (capture + emission)
t_s = 1 / (capture + emission)
S_single_formula = 4*f_s*(1-f_s)*t_s / (1 + (2*pi*nu_single*t_s)**2)
close(S_single, S_single_formula, 1e-6)

# ---- Depth law: complex resonance energy of a delta trap in a barrier
mp.mp.dps = 30
mass, barrier_eV, level_eV = 0.5, 3.0, 0.2
phi = barrier_eV / hartree_eV          # barrier top minus trap level
level = level_eV / hartree_eV          # trap level above the band edge
kappa0 = np.sqrt(2 * mass * phi)
k0 = np.sqrt(2 * mass * level)


def resonance_width(x):
    """Decay rate from matching outgoing and decaying waves (a.u.)."""
    def determinant(energy):
        k = mp.sqrt(2 * mass * energy)
        q = mp.sqrt(2 * mass * (phi + level - energy))
        d = mp.exp(-q * x)
        return mp.det(mp.matrix([
            [1, -d, -1, 0],
            [-1j * k, -q * d, q, 0],
            [0, 1, d, -1],
            [0, -q, q * d, 2 * kappa0 - q]]))
    start = mp.mpc(level)
    root = mp.findroot(determinant, (start, start * mp.mpc(1, -1e-6)),
                       solver="secant")
    return float(-2 * root.imag)


x_near, x_far = 20.0, 30.0
width_near, width_far = resonance_width(x_near), resonance_width(x_far)
for x, width in ((x_near, width_near), (x_far, width_far)):
    formula = (4 * kappa0**3 * k0 / (mass * (kappa0**2 + k0**2))
               * np.exp(-2 * kappa0 * x))
    close(width, formula, 2e-3)
lam_bohr = 1 / (2 * kappa0)
lam_resonance = (x_far - x_near) / np.log(width_near / width_far)
close(lam_resonance, lam_bohr, 1e-3)

# ---- Model device (lengths in nm, energies in eV, times in s)
lam = lam_bohr * bohr_nm
temperature, tau0, depth, t_ox, eps_r = 300.0, 1e-10, 2.0, 4.0, 4.0
density_cm3 = 1e17
density = density_cm3 * 1e-21          # per nm^3 and eV
area_um2 = 1.0
area = area_um2 * 1e6                  # nm^2
kT = const.k * temperature / const.e
n = area * density * kT * lam
tau1, tau2 = tau0, tau0 * np.exp(depth / lam)
nu_L, nu_H = 1 / (2*pi*tau2), 1 / (2*pi*tau1)
nu_ex = 100.0

energy = np.linspace(-35, 35, 701) * kT
occupancy = 1 / (1 + np.exp(energy / kT))
xs = np.linspace(0, depth, 1501)
energy_integral = simpson(occupancy * (1 - occupancy), x=energy)
close(energy_integral, kT, 1e-8)


def spectrum_sum(nu, gate=False, fixed_capture=False):
    """Quadrature of single-trap spectra over energy and depth."""
    f = occupancy[:, None]
    tau = tau0 * np.exp(xs / lam)[None, :]
    if fixed_capture:
        tau = f * tau
    y = 4 * f * (1 - f) * tau / (1 + (2*pi*nu*tau)**2)
    if gate:
        y = y * (1 - xs / t_ox)**2
    return area * density * simpson(simpson(y, x=xs, axis=1), x=energy)


def spectrum(nu):
    w = 2 * pi * nu
    return 2*n/(pi*nu) * (np.arctan(w*tau2) - np.arctan(w*tau1))


def exponent(func, nu, h=0.01):
    return -np.log(func(nu*np.exp(h)) / func(nu*np.exp(-h))) / (2*h)


test_frequencies = (1e-3*nu_L, nu_L, 1.0, nu_ex, 1e6, nu_H, 1e3*nu_H)
for nu in test_frequencies:
    close(spectrum_sum(nu), spectrum(nu), 1e-5)
S_ex = spectrum_sum(nu_ex)
close(S_ex, n / nu_ex, 1e-3)

# ---- Cutoffs: plateau, tail, half values, local exponents, shortfall
plateau = spectrum_sum(1e-3 * nu_L)
close(plateau, 4 * n * (tau2 - tau1), 1e-4)
nu_tail = 1e3 * nu_H
tail = 4 * n * (1/tau1 - 1/tau2) / (2*pi*nu_tail)**2
close(spectrum_sum(nu_tail), tail, 1e-4)
ratio_L = spectrum_sum(nu_L) * nu_L / n
ratio_H = spectrum_sum(nu_H) * nu_H / n
close(ratio_L, 0.5, 1e-4)
close(ratio_H, 0.5, 1e-4)
gamma_L = exponent(spectrum_sum, nu_L)
gamma_H = exponent(spectrum_sum, nu_H)
close(gamma_L, 1 - 2/pi, 1e-3)
close(gamma_H, 1 + 2/pi, 1e-3)
edge = np.tan(pi * 0.05 / 2)
nu_5_low, nu_5_high = nu_L / edge, nu_H * edge
for nu in (nu_5_low, nu_5_high):
    close(spectrum_sum(nu) * nu / n, 0.95, 1e-4)

# ---- Total power: full spectrum against the sharply cut 1/nu law
log_nu = np.linspace(np.log(1e-9), np.log(1e16), 20001)
nus = np.exp(log_nu)
power = simpson(spectrum(nus) * nus, x=log_nu)
variance = area * density * kT * depth
close(power, variance, 1e-5)
close(power, n * np.log(nu_H / nu_L), 1e-5)


# ---- Energy-independent capture rate: tau = f tau_c, logarithmic edges
def edge_function(a):
    return np.arctan(a) - np.log1p(a**2) / (2*a)


def spectrum_fixed_capture(nu):
    w = 2 * pi * nu
    return 2*n/(pi*nu) * (edge_function(w*tau2) - edge_function(w*tau1))


for nu in test_frequencies:
    close(spectrum_sum(nu, fixed_capture=True),
          spectrum_fixed_capture(nu), 1e-5)
nu_mid = np.sqrt(nu_L * nu_H)
ratio_ex = spectrum_sum(nu_ex, fixed_capture=True) * nu_ex / n
ratio_mid = spectrum_sum(nu_mid, fixed_capture=True) * nu_mid / n
close(ratio_mid, 1.0, 1e-3)
low_edge = 2/pi * nu_L/nu_ex * (1 + np.log(nu_ex/nu_L))
close(1 - ratio_ex, low_edge, 1e-2)
plateau_ratio = spectrum_sum(1e-3*nu_L, fixed_capture=True) / plateau
close(plateau_ratio, 0.5, 1e-3)


# ---- Literally exponential density of times: no 1/nu range
def exponential_times(w):
    s = np.linspace(-35, 5, 8001)
    t = np.exp(s)
    return simpson(4 * t**2 * np.exp(-t) / (1 + (w*t)**2), x=s)


gamma_exp_low = exponent(exponential_times, 0.01)
gamma_exp_high = exponent(exponential_times, 1e4)
assert abs(gamma_exp_low) < 0.01
close(gamma_exp_high, 2 - 1/(np.log(1e4) - np.euler_gamma), 1e-3)


# ---- Gate-referred noise with the electrostatic depth weight
def gate_formula(nu):
    x_star = -lam * np.log(2*pi*nu*tau0)
    lever = 1 - x_star / t_ox
    g = lever**2 + (pi*lam/(2*t_ox))**2
    return x_star, g, 1 - 2*lam/t_ox * lever / g


def gate_sum(nu):
    return spectrum_sum(nu, gate=True)


for nu in (10.0, nu_ex, 1e4):
    _, g, gamma = gate_formula(nu)
    close(gate_sum(nu), n / nu * g, 2e-3)
    close(exponent(gate_sum, nu), gamma, 2e-3)
x_star, g_ex, _ = gate_formula(nu_ex)
gamma_gate = exponent(gate_sum, nu_ex)
capacitance = const.epsilon_0*eps_r*(area*1e-18)/(t_ox*1e-9)
volt_step = const.e / capacitance
S_V = volt_step**2 * gate_sum(nu_ex)

# ---- Device-to-device spread from random trap placement
rng = np.random.default_rng(7)
devices, half_window = 20000, 12.0
mean_traps = area * density * depth * 2 * half_window * kT
counts = rng.poisson(mean_traps, devices)
owner = np.repeat(np.arange(devices), counts)
f_r = 1 / (1 + np.exp(rng.uniform(-half_window, half_window, owner.size)))
tau_r = tau0 * np.exp(rng.uniform(0, depth, owner.size) / lam)
s_r = 4*f_r*(1-f_r)*tau_r / (1 + (2*pi*nu_ex*tau_r)**2)
S_devices = np.bincount(owner, weights=s_r, minlength=devices)
spread_mc = S_devices.std() / S_devices.mean()
spread = 1 / (pi * np.sqrt(3 * n))
# Sampling errors are about 0.3 % (mean) and 0.6 % (spread).
close(S_devices.mean(), n / nu_ex, 0.015)
close(spread_mc, spread, 0.03)
area_10 = area_um2 * (spread / 0.10)**2
small_area = 0.01
spread_small = spread * np.sqrt(area_um2 / small_area)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Barrier above trap level", barrier_eV, "eV")
show("Trap level above band edge", level_eV, "eV")
show("Tunnelling mass", mass, "electron masses")
show("kappa", kappa0, "1/bohr")
show("lambda = 1/(2 kappa)", lam_bohr, "bohr")
show("lambda from resonance widths", lam_resonance, "bohr")
show("lambda", lam, "nm")
show("Resonance width at 20 bohr", width_near, "hartree")
show("Resonance width at 30 bohr", width_far, "hartree")
show("Single-trap test, spectrum from covariance", S_single, "1/Hz")
show("Single-trap test, Lorentzian formula", S_single_formula, "1/Hz")
show("Temperature", temperature, "K")
show("kT", kT, "eV")
show("Energy integral of f(1-f)", energy_integral, "eV")
show("Trap density", density_cm3, "1/(cm^3 eV)")
show("Area", area_um2, "um^2")
show("Trap layer depth", depth, "nm")
show("Oxide thickness", t_ox, "nm")
show("Relative permittivity", eps_r)
show("tau1", tau1, "s")
show("tau2", tau2, "s")
show("nu_L", nu_L, "Hz")
show("nu_H", nu_H, "Hz")
show("n = A N kT lambda", n)
show("Example frequency", nu_ex, "Hz")
show("S_N at example frequency, quadrature", S_ex, "1/Hz")
show("n/nu at example frequency", n / nu_ex, "1/Hz")
show("Low-frequency plateau of S_N", plateau, "1/Hz")
show("S_N nu/n at nu_L", ratio_L)
show("S_N nu/n at nu_H", ratio_H)
show("Local exponent at nu_L", gamma_L)
show("Local exponent at nu_H", gamma_H)
show("5 % shortfall, lower frequency", nu_5_low, "Hz")
show("5 % shortfall, upper frequency", nu_5_high, "Hz")
show("Integrated S_N", power)
show("Variance A N kT d", variance)
show("Geometric mean of cutoffs", nu_mid, "Hz")
show("Fixed capture rate, S_N nu/n at example frequency", ratio_ex)
show("Fixed capture rate, S_N nu/n at geometric mean", ratio_mid)
show("Fixed capture rate, plateau ratio", plateau_ratio)
show("Exponential times, exponent at w T = 0.01", gamma_exp_low)
show("Exponential times, exponent at w T = 10000", gamma_exp_high)
show("Probed depth x* at example frequency", x_star, "nm")
show("Gate weight g at example frequency", g_ex)
show("Gate-noise exponent at example frequency", gamma_gate)
show("Oxide capacitance", capacitance * 1e15, "fF")
show("Voltage step of one interface charge", volt_step * 1e6, "uV")
show("Gate-voltage noise S_V at example frequency", S_V, "V^2/Hz")
show("Root of S_V", np.sqrt(S_V) * 1e6, "uV/sqrt(Hz)")
show("Random devices simulated", devices)
show("Relative spread, random devices", spread_mc, "", 3)
show("Relative spread, formula", spread)
show("Area for 10 % spread", area_10, "um^2")
show("Small device area", small_area, "um^2")
show("Relative spread of small device", spread_small)
print("OK")
```

Printed output:

```
Barrier above trap level: 3 eV
Trap level above band edge: 0.2 eV
Tunnelling mass: 0.5 electron masses
kappa: 0.33204 1/bohr
lambda = 1/(2 kappa): 1.5059 bohr
lambda from resonance widths: 1.5059 bohr
lambda: 0.079687 nm
Resonance width at 20 bohr: 3.6417e-07 hartree
Resonance width at 30 bohr: 4.7566e-10 hartree
Single-trap test, spectrum from covariance: 0.11597 1/Hz
Single-trap test, Lorentzian formula: 0.11597 1/Hz
Temperature: 300 K
kT: 0.025852 eV
Energy integral of f(1-f): 0.025852 eV
Trap density: 1e+17 1/(cm^3 eV)
Area: 1 um^2
Trap layer depth: 2 nm
Oxide thickness: 4 nm
Relative permittivity: 4
tau1: 1e-10 s
tau2: 7.9442 s
nu_L: 0.020034 Hz
nu_H: 1.5915e+09 Hz
n = A N kT lambda: 0.20601
Example frequency: 100 Hz
S_N at example frequency, quadrature: 0.0020598 1/Hz
n/nu at example frequency: 0.0020601 1/Hz
Low-frequency plateau of S_N: 6.5462 1/Hz
S_N nu/n at nu_L: 0.5
S_N nu/n at nu_H: 0.5
Local exponent at nu_L: 0.36338
Local exponent at nu_H: 1.6366
5 % shortfall, lower frequency: 0.25456 Hz
5 % shortfall, upper frequency: 1.2526e+08 Hz
Integrated S_N: 5.1704
Variance A N kT d: 5.1704
Geometric mean of cutoffs: 5646.7 Hz
Fixed capture rate, S_N nu/n at example frequency: 0.99879
Fixed capture rate, S_N nu/n at geometric mean: 0.99997
Fixed capture rate, plateau ratio: 0.5
Exponential times, exponent at w T = 0.01: 0.001196
Exponential times, exponent at w T = 10000: 1.8842
Probed depth x* at example frequency: 1.3214 nm
Gate weight g at example frequency: 0.4494
Gate-noise exponent at example frequency: 0.94056
Oxide capacitance: 8.8542 fF
Voltage step of one interface charge: 18.095 uV
Gate-voltage noise S_V at example frequency: 3.0312e-13 V^2/Hz
Root of S_V: 0.55056 uV/sqrt(Hz)
Random devices simulated: 20000
Relative spread, random devices: 0.407
Relative spread, formula: 0.4049
Area for 10 % spread: 16.395 um^2
Small device area: 0.01 um^2
Relative spread of small device: 4.049
OK
```
